# How far does a dopant spread during a 100 ns laser melt?: a program that tests the result

```python
# Result under test: one-dimensional diffusion for a time t adds 2*D*t to the
# variance of a dopant profile, so a thin sheet gets sigma = sqrt(2*D*t);
# D = 2e-4 cm2/s and t = 100 ns give sigma near 63 nm.
# Symbols: D liquid diffusivity, t time spent liquid, x depth below surface,
# k partition coefficient (solid/liquid concentration), v freezing speed.
# Internal units: nm and ns. Material-like inputs are rough model values.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded

D_cm2_s = 2e-4
duration = 100.0
to_nm2_ns = (constants.centi / constants.nano) ** 2 * constants.nano
D = D_cm2_s * to_nm2_ns
added_variance = 2 * D * duration
sigma = np.sqrt(added_variance)

# Symbolic check that the Gaussian solves the diffusion equation
X, T, DS = sp.symbols("x t D", positive=True)
gauss = sp.exp(-X**2 / (4 * DS * T)) / sp.sqrt(4 * sp.pi * DS * T)
assert sp.simplify(sp.diff(gauss, T) - DS * sp.diff(gauss, X, 2)) == 0


def sheet(x):
    """Unit-dose solution for a thin sheet in an unbounded liquid."""
    return np.exp(-x**2 / (4 * D * duration)) / np.sqrt(
        4 * np.pi * D * duration)


# Moments by quadrature, unbounded liquid and reflecting surface
reach = 12 * sigma
dose = 2 * quad(sheet, 0, reach)[0]
variance = 2 * quad(lambda x: x**2 * sheet(x), 0, reach)[0]
assert abs(dose - 1) < 1e-8
assert abs(np.sqrt(variance) - sigma) < 1e-5
inside_one_sigma = 2 * quad(sheet, 0, sigma)[0]
surface_mean = 2 * quad(lambda x: x * sheet(x), 0, reach)[0]
surface_std = np.sqrt(variance - surface_mean**2)
assert abs(surface_mean - sigma * np.sqrt(2 / np.pi)) < 1e-5
assert abs(surface_std - sigma * np.sqrt(1 - 2 / np.pi)) < 1e-5
fwhm = 2 * np.sqrt(2 * np.log(2)) * sigma
assert abs(sheet(fwhm / 2) / sheet(0) - 0.5) < 1e-10


def diffuse(start, cell, step, front):
    """Finite volumes, implicit in time; only cells above front(t) diffuse.
    Freezing keeps the local concentration (k = 1)."""
    conc = start.copy()
    ratio = D * step / cell**2
    for number in range(int(round(duration / step))):
        depth = front((number + 0.5) * step)
        n = min(len(conc), int(round(depth / cell)))
        if n < 2:
            continue
        bands = np.full((3, n), -ratio)
        bands[1] = 1 + 2 * ratio
        bands[1, 0] = bands[1, -1] = 1 + ratio
        conc[:n] = solve_banded((1, 1), bands, conc[:n])
    return conc


def moments(conc, cell):
    x = (np.arange(len(conc)) + 0.5) * cell
    total = conc.sum() * cell
    mean = (x * conc).sum() * cell / total
    square = (x**2 * conc).sum() * cell / total
    return total, mean, np.sqrt(square), np.sqrt(square - mean**2)


# Variance law for a lopsided, non-Gaussian start far from both walls
grid = np.arange(1200) + 0.5
boxes = np.where((grid > 540) & (grid < 570), 3.0, 0.0)
boxes += np.where((grid > 620) & (grid < 660), 1.0, 0.0)
before = moments(boxes, 1.0)
after = moments(diffuse(boxes, 1.0, 0.1, lambda t: 1200.0), 1.0)
assert abs(after[0] / before[0] - 1) < 1e-9
assert abs(after[1] - before[1]) < 1e-3
box_gain = after[3]**2 - before[3]**2
assert abs(box_gain / added_variance - 1) < 1e-4

# Buried layer below a reflecting surface
layer_depth, layer_width = 30.0, 10.0
melt_depth, melt_in_time = 200.0, 20.0
freeze_time = duration - melt_in_time
freeze_speed = melt_depth / freeze_time


def folded(x, width):
    return (np.exp(-(x - layer_depth)**2 / (2 * width**2))
            + np.exp(-(x + layer_depth)**2 / (2 * width**2))) / (
                width * np.sqrt(2 * np.pi))


def moving_front(t):
    return min(melt_depth * t / melt_in_time,
               melt_depth * (duration - t) / freeze_time)


def layer_run(front, cell, step):
    x = (np.arange(int(700 / cell)) + 0.5) * cell
    return x, diffuse(folded(x, layer_width), cell, step, front)


cell, step = 0.5, 0.05
x, deep = layer_run(lambda t: 700.0, cell, step)
fixed = layer_run(lambda t: melt_depth, cell, step)[1]
moving = layer_run(moving_front, cell, step)[1]
coarse = layer_run(moving_front, 2 * cell, 2 * step)[1]
start_m = moments(folded(x, layer_width), cell)
deep_m, fixed_m, moving_m = (moments(c, cell) for c in (deep, fixed, moving))
coarse_m = moments(coarse, 2 * cell)
final_width = np.sqrt(layer_width**2 + added_variance)
rms_formula = np.sqrt(layer_depth**2 + final_width**2)
profile_error = np.max(np.abs(deep - folded(x, final_width))) / deep.max()
assert profile_error < 3e-3          # first-order time stepping error
assert abs(deep_m[2] - rms_formula) < 0.02
for result in (deep_m, fixed_m, moving_m, coarse_m):
    assert abs(result[0] - 1) < 1e-6
grid_change = abs(coarse_m[2] - moving_m[2])
assert grid_change < 0.5             # front moves by whole cells
assert deep_m[2] - fixed_m[2] > 0.1
assert fixed_m[2] - moving_m[2] > 1.0
layer_time = duration - layer_depth * (
    melt_in_time + freeze_time) / melt_depth
rms_local_time = np.sqrt(layer_depth**2 + layer_width**2
                         + 2 * D * layer_time)
assert moving_m[2] < rms_local_time
effective_time = (moving_m[2]**2 - start_m[2]**2) / (2 * D)

# Steady dopant pile-up in the liquid ahead of a freezing front
Z, V, K = sp.symbols("z v k", positive=True)
pile = 1 + (1 - K) / K * sp.exp(-V * Z / DS)
assert sp.simplify(DS * sp.diff(pile, Z, 2) + V * sp.diff(pile, Z)) == 0
balance = DS * sp.diff(pile, Z) + V * (1 - K) * pile
assert sp.simplify(balance.subs(Z, 0)) == 0
k_rough = 0.8
pile_length = D / freeze_speed
pile_function = sp.lambdify(Z, pile.subs({V: freeze_speed, K: k_rough, DS: D}))
pile_excess = quad(lambda z: float(pile_function(z)) - 1,
                   0, 40 * pile_length)[0]
assert abs(pile_excess - (1 - k_rough) / k_rough * pile_length) < 1e-6

# Other neglected effects, from rough inputs
D_solid_cm2_s = 1e-10
solid_sigma = np.sqrt(2 * D_solid_cm2_s * to_nm2_ns * duration)
density_ratio = 1.1
refrozen_sigma = density_ratio * sigma

print(f"Liquid diffusivity D: {D_cm2_s:.1e} cm2/s")
print(f"Same D, converted: {D:.1f} nm2/ns")
print(f"Liquid time t: {duration:.0f} ns")
print(f"Added variance 2Dt: {added_variance:.0f} nm2")
print(f"Standard deviation sqrt(2Dt): {sigma:.2f} nm")
print(f"Length sqrt(Dt): {np.sqrt(D * duration):.1f} nm")
print(f"Length 2 sqrt(Dt): {2 * np.sqrt(D * duration):.1f} nm")
print(f"Full width at half maximum: {fwhm:.1f} nm")
print(f"Dose fraction within one sigma: {inside_one_sigma:.3f}")
print(f"Sigma if D is halved: {sigma / np.sqrt(2):.1f} nm")
print(f"Sigma if D is doubled: {sigma * np.sqrt(2):.1f} nm")
print(f"Two-box start, std before: {before[3]:.2f} nm")
print(f"Two-box start, std after: {after[3]:.2f} nm")
print(f"Two-box start, variance gain: {box_gain:.1f} nm2")
print(f"Surface sheet, mean depth: {surface_mean:.1f} nm")
print(f"Surface sheet, std about mean: {surface_std:.1f} nm")
print(f"Layer centre: {layer_depth:.0f} nm")
print(f"Layer width parameter: {layer_width:.0f} nm")
print(f"Layer initial rms depth: {start_m[2]:.1f} nm")
print(f"Final Gaussian width parameter: {final_width:.1f} nm")
print(f"Final rms depth, formula: {rms_formula:.2f} nm")
print(f"Final rms depth, deep melt numerical: {deep_m[2]:.2f} nm")
print(f"Largest profile error / peak: {profile_error:.1e}")
print(f"Maximum melt depth: {melt_depth:.0f} nm")
print(f"Melt-in time: {melt_in_time:.0f} ns")
print(f"Refreezing time: {freeze_time:.0f} ns")
print(f"Freezing speed: {freeze_speed:.1f} nm/ns (= m/s)")
print(f"Final rms depth, fixed finite melt: {fixed_m[2]:.2f} nm")
print(f"Final rms depth, moving melt front: {moving_m[2]:.1f} nm")
print(f"Change on doubling cell and step: {grid_change:.3f} nm")
print(f"Liquid time at layer centre: {layer_time:.0f} ns")
print(f"Rms depth using that time: {rms_local_time:.1f} nm")
print(f"Effective time of moving melt: {effective_time:.1f} ns")
print(f"Rough partition coefficient k: {k_rough:.1f}")
print(f"Pile-up decay length D/v: {pile_length:.1f} nm")
print(f"Pile-up excess as melt thickness: {pile_excess:.2f} nm")
print(f"Rough hot-solid diffusivity: {D_solid_cm2_s:.0e} cm2/s")
print(f"Solid diffusion sigma in same time: {solid_sigma:.3f} nm")
print(f"Rough liquid/solid density ratio: {density_ratio:.1f}")
print(f"Sigma after expansion on freezing: {refrozen_sigma:.1f} nm")
print("tests ok")
```

It prints:

```
Liquid diffusivity D: 2.0e-04 cm2/s
Same D, converted: 20.0 nm2/ns
Liquid time t: 100 ns
Added variance 2Dt: 4000 nm2
Standard deviation sqrt(2Dt): 63.25 nm
Length sqrt(Dt): 44.7 nm
Length 2 sqrt(Dt): 89.4 nm
Full width at half maximum: 148.9 nm
Dose fraction within one sigma: 0.683
Sigma if D is halved: 44.7 nm
Sigma if D is doubled: 89.4 nm
Two-box start, std before: 40.40 nm
Two-box start, std after: 75.05 nm
Two-box start, variance gain: 4000.0 nm2
Surface sheet, mean depth: 50.5 nm
Surface sheet, std about mean: 38.1 nm
Layer centre: 30 nm
Layer width parameter: 10 nm
Layer initial rms depth: 31.6 nm
Final Gaussian width parameter: 64.0 nm
Final rms depth, formula: 70.71 nm
Final rms depth, deep melt numerical: 70.71 nm
Largest profile error / peak: 1.1e-04
Maximum melt depth: 200 nm
Melt-in time: 20 ns
Refreezing time: 80 ns
Freezing speed: 2.5 nm/ns (= m/s)
Final rms depth, fixed finite melt: 70.25 nm
Final rms depth, moving melt front: 56.9 nm
Change on doubling cell and step: 0.018 nm
Liquid time at layer centre: 85 ns
Rms depth using that time: 66.3 nm
Effective time of moving melt: 56.0 ns
Rough partition coefficient k: 0.8
Pile-up decay length D/v: 8.0 nm
Pile-up excess as melt thickness: 2.00 nm
Rough hot-solid diffusivity: 1e-10 cm2/s
Solid diffusion sigma in same time: 0.045 nm
Rough liquid/solid density ratio: 1.1
Sigma after expansion on freezing: 69.6 nm
tests ok
```
